# How pore diffusion disguises activation energy and reaction order

**Q:** You gave me nine rates for a first-order reaction in a porous catalyst pellet, computed for a model whose inputs you kept to yourself. They cover 620 to 700 K at a fixed reactant concentration outside the pellet. The Arrhenius plot is straight, and its slope gives 51.4 kJ/mol. So that is the activation energy of the surface reaction.

**A:** The rate constant I put into the model has an activation energy of 100 kJ/mol. Your fit is sound, but it describes the pellet as a whole, and the reactant must diffuse into the pores before it can react.

**Q:** Diffusion in a gas hardly depends on temperature. If it were in control, I should have found nearly zero, not half of 100.

**A:** That would hold if diffusion and reaction acted one after the other, with diffusion the slow step. Inside a pellet they happen in the same place. Let us write the balance.

Take a slab with faces at $x=\pm L$, both at concentration $c_s$. It is at one temperature, in a steady state, and the reaction is irreversible. I neglect any resistance in the gas film outside. Let $c(x)$ be the concentration in the pore gas, $D$ the effective diffusivity, independent of $c$, and $r$ the local rate per volume of pellet. The flux per total cross-section is $J=-D\,c'$. In a thin slice, what enters minus what leaves is consumed:

$$J(x)-J(x+dx)=r\,dx\quad\Rightarrow\quad D\,c''=r .$$

By symmetry $c'(0)=0$. What you measure is the mean rate. Integrating the balance from the centre to the face gives

$$\bar r=\frac1L\int_0^L r\,dx=\frac{D\,c'(L)}{L}. \tag{1}$$

For first order, $r=kc$. Define the Thiele modulus $\phi=L\sqrt{k/D}$, so that $c''=(\phi/L)^2c$. The solutions are combinations of $\cosh(\phi x/L)$ and $\sinh(\phi x/L)$. The condition at the centre removes the sinh, and the value at the face fixes the factor:

$$c=c_s\frac{\cosh(\phi x/L)}{\cosh\phi},\qquad c'(L)=\frac{c_s\phi}{L}\tanh\phi .$$

Put this into (1) and use $D/L^2=k/\phi^2$:

$$\bar r=\frac{D c_s}{L^2}\,\phi\tanh\phi=k c_s\,\eta,\qquad \eta=\frac{\tanh\phi}{\phi}. \tag{2}$$

The effectiveness $\eta$ compares the mean rate with the rate the pellet would have if $c=c_s$ throughout. For small $\phi$, $\tanh\phi\approx\phi-\phi^3/3$ gives $\eta\approx1-\phi^2/3$, and the whole pellet works. For large $\phi$, $\tanh\phi\to1$ and

$$\bar r\approx\frac{c_s\sqrt{kD}}{L}.$$

**Q:** So the rate constant enters under a square root. Why a square root, physically?

**A:** At large $\phi$ the reactant penetrates only to a depth of about $L/\phi=\sqrt{D/k}$. The rate is the local rate $kc_s$ times the fraction of the pellet that is reached. Heating raises $k$, but it also makes the working layer thinner, and this cancels half of the gain in $\ln k$.

**Q:** Then show me the measured energy, including the range between the two limits.

**A:** Define it as your plot does, at fixed $c_s$. With $\theta=1/(RT)$,

$$E_{\rm app}=-\frac{d\ln\bar r}{d\theta},\qquad E=-\frac{d\ln k}{d\theta},\qquad E_D=-\frac{d\ln D}{d\theta}.$$

Since $\ln\phi=\ln L+\tfrac12\ln k-\tfrac12\ln D$, we have $d\ln\phi/d\theta=-(E-E_D)/2$. Now differentiate $\ln\bar r=\ln k+\ln\eta+\ln c_s$, using the chain rule for $\eta(\phi)$:

$$E_{\rm app}=E+\frac{E-E_D}{2}\,s,\qquad s=\frac{d\ln\eta}{d\ln\phi}. \tag{3}$$

From $\ln\eta=\ln\tanh\phi-\ln\phi$,

$$s=\frac{\phi}{\sinh\phi\cosh\phi}-1=\frac{2\phi}{\sinh2\phi}-1,$$

and therefore

$$E_{\rm app}=\frac{E+E_D}{2}+(E-E_D)\frac{\phi}{\sinh2\phi}. \tag{4}$$

For $\phi\to0$ the last fraction tends to $1/2$ and $E_{\rm app}\to E$. For large $\phi$ it vanishes and $E_{\rm app}\to(E+E_D)/2$. The measured energy is the mean of two energies, and it is half the chemical one when $E_D\ll E$.

**Q:** Put the numbers of the model in.

**A:** The half-thickness is $L=1$ mm. At 500 K, $k=1\ \mathrm{s^{-1}}$ and $D=10^{-6}\ \mathrm{m^2/s}$, so $\phi=10^{-3}\sqrt{1/10^{-6}}=1$. The outside concentration is $10\ \mathrm{mol/m^3}$. I let $D$ grow as $\sqrt T$, as it does when molecules collide mostly with the pore walls. Because $d\theta=-dT/(RT^2)$, this means

$$E_D=RT^2\,\frac{d\ln D}{dT}=\frac{RT}{2},$$

which is 2.91 kJ/mol at 700 K and $2.91\times500/700=2.08$ kJ/mol at 500 K.

At 500 K, equation (4) with $\sinh2=3.627$ gives

$$E_{\rm app}=\frac{102.08}{2}+\frac{97.92}{3.627}=51.04+27.00=78.04\ \mathrm{kJ/mol}.$$

The rates you received come from a numerical solution of the balance that does not use (2) or (4). At four temperatures, this solution gives:

| $T$ (K) | $\phi$ | $\eta$ | $E_{\rm app}$ (kJ/mol) |
|---|---|---|---|
| 400 | 0.052 | 0.999 | 99.91 |
| 500 | 1.00 | 0.762 | 78.04 |
| 600 | 7.09 | 0.141 | 51.25 |
| 700 | 28.6 | 0.035 | 51.45 |

The same chemistry shows an energy anywhere between 100 and 51 kJ/mol. The small rise from 600 to 700 K comes from $E_D/2=RT/4$, which grows with temperature.

**Q:** My plot was straight, though. I took that as evidence for a single chemical step.

**A:** Straightness cannot separate the two regimes. A fit from 380 to 420 K, where the pellet works throughout, gives 99.9 kJ/mol with $1-r^2=1.9\times10^{-7}$, where $r^2$ is here the squared correlation coefficient. Your hot fit gives 51.4 kJ/mol with $1-r^2\approx2\times10^{-7}$. Both limits are nearly pure exponentials in $1/T$. The bend lies between them, and neither fit covers it.

The mistake has a price when you extrapolate. Your line, continued to 400 K, predicts 18.5 times the computed rate. The reason is that it carries $\eta\approx1/\phi$ into a range where this exceeds one: at 400 K, $1/\phi=1/0.0523=19.1$, while the true $\eta$ is 0.999. The fitted line gives slightly less than 19.1 because it keeps the slope of the hot range, whereas $(E+RT/2)/2$ falls a little on cooling.

**Q:** I have also heard that pore diffusion changes the reaction order from $n$ to $(n+1)/2$. Does that follow from $\tanh\phi/\phi$?

**A:** No. Equation (2) was derived for $n=1$, and there $(n+1)/2=1$, so nothing changes. For another order the balance is nonlinear and has to be treated anew. Write the local rate as

$$r=k\,c_{\rm ref}\left(\frac{c}{c_{\rm ref}}\right)^n,\qquad n>0,$$

with a fixed reference concentration, so that $k$ keeps the unit $\mathrm{s^{-1}}$. Multiply $Dc''=r$ by $c'$. The left side becomes $\tfrac{D}{2}\,d(c'^2)/dx$, and the right side is the derivative of $k c_{\rm ref}^{1-n}c^{n+1}/(n+1)$. Integrate from the centre, where $c'=0$ and $c=c_0$, to the face:

$$\frac D2\,c'(L)^2=\frac{k\,c_{\rm ref}^{1-n}}{n+1}\left(c_s^{n+1}-c_0^{n+1}\right). \tag{5}$$

If $c_0$ is negligible, solving for $c'(L)$ and using (1) gives

$$\bar r=\frac1L\sqrt{\frac{2kD\,c_{\rm ref}^{1-n}\,c_s^{\,n+1}}{n+1}}. \tag{6}$$

The measured order is the exponent of $c_s$, which is $(n+1)/2$. The factor $\sqrt{kD}$ again gives $E_{\rm app}=(E+E_D)/2$, now for every $n>0$.

**Q:** When may $c_0$ be neglected?

**A:** Divide (6) by the rate at the surface, $k c_{\rm ref}^{1-n}c_s^n$. The result is $1/\Phi$, with the generalized modulus

$$\Phi=L\sqrt{\frac{(n+1)\,k}{2D}\left(\frac{c_s}{c_{\rm ref}}\right)^{n-1}},$$

which reduces to $\phi$ for $n=1$. Keeping $c_0$ in (5) can only lower the flux, so $\eta\le1/\Phi$. On the other hand, $c$ is lowest at the centre, so the mean rate is at least the rate there, and $\eta\ge(c_0/c_s)^n$. Together,

$$\left(\frac{c_0}{c_s}\right)^n\le\frac1\Phi ,$$

and the centre empties as $\Phi$ grows. At 700 K with $c_s=c_{\rm ref}$, the numerical solution gives:

| $n$ | $\Phi$ | $\eta$ | measured order |
|---|---|---|---|
| 1/2 | 24.7 | 0.0404 | 0.750 |
| 1 | 28.6 | 0.0350 | 1.000 |
| 2 | 35.0 | 0.0286 | 1.500 |

All three show 51.45 kJ/mol. For $n=2$, $c_0/c_s$ is 0.0092. It enters (5) as a cube, a correction of less than one part in a million.

**Q:** For $n=1/2$ the numerical output lists a centre concentration of $10^{-20}c_s$. Is that a real number?

**A:** It is the lower bound I imposed on the numerical solution, and it stands for zero. For this order the reactant is used up at a finite depth $d$. Try $c=c_s y^4$ with $y=1-(L-x)/d$, and $c=0$ deeper inside. Then $c''=12c_sy^2/d^2$, while the rate is proportional to $c^{1/2}$, hence also to $y^2$. With $c_s=c_{\rm ref}$ the balance requires $12D/d^2=k$, so

$$d=\sqrt{\frac{12D}{k}}=\frac{\sqrt{12}\,L}{\phi}=\frac{3.46}{28.57}\ \mathrm{mm}=0.12\ \mathrm{mm}.$$

Both $c$ and $c'$ vanish at $y=0$, so the two pieces join smoothly. Once $d\le L$, $c_0=0$ and (6) holds without approximation.

**Q:** Could I use $\tanh\Phi/\Phi$ for any order, then?

**A:** As an interpolation. It has the right limits, but between them it is approximate when $n\ne1$. At $\Phi=1$ it gives 0.7616. The numerical values are 0.8069 for $n=1/2$ and 0.7265 for $n=2$, so relative to these the formula is 5.6 % too low and 4.8 % too high.

**Q:** Suppose my pellet is in that middle range. Is there a way back to the chemical values?

**A:** Yes, by changing the size of the pellet. Set $u=c/c_s$ and $\xi=x/L$. The balance becomes

$$\frac{d^2u}{d\xi^2}=\frac{2\Phi^2}{n+1}\,u^n,\qquad \eta=\int_0^1u^n\,d\xi ,$$

with $u=1$ at the face and zero slope at the centre. For a given $n$, $\eta$ therefore depends on $\Phi$ alone. Let $s=d\ln\eta/d\ln\Phi$. At fixed $T$ and $c_s$ only $\Phi\propto L$ varies with size, so

$$s=\frac{d\ln\bar r}{d\ln L},$$

which can be measured without knowing $k$. Since $\Phi\propto c_s^{(n-1)/2}$ and $\Phi\propto\sqrt{k/D}$, the chain rule gives

$$n_{\rm app}=n+\frac{n-1}{2}\,s,\qquad E_{\rm app}=E+\frac{E-E_D}{2}\,s. \tag{7}$$

With $s=0$ you see the chemistry, and with $s=-1$ you recover the strong-diffusion results.

Take the second-order case at 500 K. The computed rates give $s=-0.5825$, $n_{\rm app}=1.709$ and $E_{\rm app}=71.48$ kJ/mol. Solve (7) for the chemical quantities, with $1+s/2=0.7088$:

$$n=\frac{n_{\rm app}+s/2}{1+s/2}=\frac{1.709-0.291}{0.7088}=2.00,$$

$$E=\frac{E_{\rm app}+E_D\,s/2}{1+s/2}=\frac{71.48-0.61}{0.7088}=100.0\ \mathrm{kJ/mol}.$$

The second line needs a value for $E_D$, but when $E_D$ is small a rough one will do: $E_D=0$ gives 100.9 kJ/mol here. The value of $s$ needs more care. It is the local slope at the size where $E_{\rm app}$ was measured, so take it from sizes on both sides of that one. Comparing $L$ with $L/2$ alone gives $-0.41$ in this example, and the inversion then returns 89 kJ/mol.

**Q:** And if I only want to know whether I have a problem?

**A:** Halve $L$ and compare rates per volume. For first order, the model gives a factor of 1.0007 at 400 K and 2.0000 at 700 K. No change means that the whole pellet works. If the outside film offers no noticeable resistance, as assumed here, a doubling means that only a surface layer does, since halving $L$ doubles the share of the pellet which that layer occupies.

If you have just one size but know $D$, rearrange (2) for first order:

$$\frac{\bar r L^2}{D c_s}=\phi\tanh\phi .$$

The left side contains no $k$. At 700 K it is

$$\frac{338\times10^{-6}}{1.183\times10^{-6}\times10}=28.6,$$

far above one, so diffusion is in control. At 400 K it is 0.0027, and the measured energy can be trusted as far as pores are concerned.

**Q:** Then in the strong regime I can simply double my measured energy.

**A:** Only if $E_D$ is small. In very narrow pores a molecule may have to cross barriers in order to move, and $D$ is then activated. With $E_D=40$ kJ/mol and the same $D$ at 500 K, the model at 700 K has $\phi=7.86$ and a measured energy of 70.0 kJ/mol, which is $(100+40)/2$. Doubling would give 140. These numbers only illustrate the averaging: $D$ reaches $1.6\times10^{-5}\ \mathrm{m^2/s}$ at 700 K, whereas even barrier-free flight in a pore 1 to 2 nm wide gives a few $10^{-7}\ \mathrm{m^2/s}$. Real activated diffusivities are far smaller. At fixed $c_s$, the safe inversion in this regime is $E=2E_{\rm app}-E_D$.

Check also what you held fixed. At constant partial pressure $p$ of an ideal gas, $c_s=p/(RT)$ falls on heating. Since $\ln c_s$ changes as $\ln(1/T)$, whose derivative with respect to $1/T$ is $T$, the measured energy shifts by

$$-R\,n_{\rm app}\,\frac{d\ln c_s}{d(1/T)}=-n_{\rm app}RT .$$

At 700 K, $RT=2\times2.91=5.82$ kJ/mol. The first-order value drops from 51.45 to 45.63 kJ/mol. The second-order value, with $n_{\rm app}=1.5$, drops by 8.73 to 42.72 kJ/mol.

**Q:** So my 51 kJ/mol was neither the energy of the reaction nor that of diffusion.

**A:** It was their mean: at 660 K, the middle of your range, $E_D=2.91\times660/700=2.74$ kJ/mol, and $(100+2.74)/2=51.37$ kJ/mol, as you found. This reading rests on the assumptions of the balance. If the reaction heats the pellet noticeably, if it runs backwards at a comparable rate, or if the outside film holds the reactant back, the equations must be extended before an energy is drawn from the slope. For a real pellet with these numbers the film is a serious concern. At 700 K the pellet draws $\bar rL/c_s=0.034$ m/s, and the film coefficient must be far larger than this. With a constant coefficient of 0.1 m/s in series, the same fit gives 43 kJ/mol instead of 51, and halving $L$ still doubles the rate. A reaction heat of 50 kJ/mol would have to leave at about $17\ \mathrm{kW/m^2}$, enough to hold the pellet tens of kelvin or more above the gas. Finally, $k$ is defined per concentration in the pore gas, so on a real catalyst $E$ also contains the effect of adsorption and need not be the barrier of the surface step. The numerical output below lists the main computed values quoted here. It does not include the fit with a film in series or the second-order slope from $L$ and $L/2$, which were calculated separately.

## Numbers as computed

```
chemical activation energy E = 100 kJ/mol
half-thickness L = 1.0 mm
at 500 K: k = 1.0 1/s, D = 1.0e-06 m^2/s
surface and reference concentration = 10 mol/m^3
First order, D proportional to sqrt(T):
 T = 400 K: k = 0.002445 1/s, D = 8.944e-07 m^2/s, phi = 0.05229
   effectiveness = 0.9991, rate = 0.02443 mol/(m^3 s)
   measured energy = 99.91 kJ/mol, rate*L^2/(D*c_s) = 0.002731
 T = 500 K: k = 1 1/s, D = 1.000e-06 m^2/s, phi = 1
   effectiveness = 0.7616, rate = 7.616 mol/(m^3 s)
   measured energy = 78.04 kJ/mol, rate*L^2/(D*c_s) = 0.7616
 T = 600 K: k = 55.1 1/s, D = 1.095e-06 m^2/s, phi = 7.092
   effectiveness = 0.1410, rate = 77.69 mol/(m^3 s)
   measured energy = 51.25 kJ/mol, rate*L^2/(D*c_s) = 7.092
 T = 700 K: k = 965.6 1/s, D = 1.183e-06 m^2/s, phi = 28.57
   effectiveness = 0.0350, rate = 338 mol/(m^3 s)
   measured energy = 51.45 kJ/mol, rate*L^2/(D*c_s) = 28.57
Strong pore diffusion at 700 K, E_D = 2.91 kJ/mol:
 n = 0.5: general modulus = 24.74, effectiveness = 0.04042
   measured order = 0.750, energy = 51.45 kJ/mol, centre c/c_s = 1.0e-20
 n = 1.0: general modulus = 28.57, effectiveness = 0.03501
   measured order = 1.000, energy = 51.45 kJ/mol, centre c/c_s = 7.8e-13
 n = 2.0: general modulus = 34.99, effectiveness = 0.02858
   measured order = 1.500, energy = 51.45 kJ/mol, centre c/c_s = 9.2e-03
General modulus 1: tanh(1)/1 = 0.7616
 n = 0.5: simulated effectiveness = 0.8069, error of tanh form = -5.6 %
 n = 2.0: simulated effectiveness = 0.7265, error of tanh form = +4.8 %
Second order at 500 K: size exponent s = -0.5825
   measured order = 1.7088, energy = 71.48 kJ/mol
Rate gain on halving L, first order: 1.0007 at 400 K, 2.0000 at 700 K
Arrhenius fit 380-420 K: 99.89 kJ/mol, 1 - r^2 = 1.9e-07
Arrhenius fit 620-700 K: 51.37 kJ/mol, 1 - r^2 = 2.0e-07
Hot fit extrapolated to 400 K / simulated rate = 18.5
Activated diffusion, E_D = 40 kJ/mol, 700 K: phi = 7.86, measured energy = 70.00 kJ/mol
Fixed pressure, n = 1, 700 K: energy = 45.63 kJ/mol, shift = -5.82 kJ/mol
Fixed pressure, n = 2, 700 K: energy = 42.72 kJ/mol, shift = -8.73 kJ/mol
```
